# Exciton lines at a gap between bands of equal parity

## Problem

In Cu$_2$O the highest valence band and the lowest conduction band have the same parity at the zone centre (symmetries $\Gamma_7^+$ and $\Gamma_6^+$), so the momentum operator does not connect them there. Take isotropic masses $m_e$, $m_h$ and a hydrogenic electron–hole envelope $\phi$. Neglect phonons, external fields, electron–hole exchange and short-range corrections to the Coulomb attraction. Keep the interband coupling to first order in the wave vectors.

(a) Which envelopes absorb light when the photon wave vector $\mathbf q$ is set to zero, and how does their strength depend on $n$?

(b) In what order does the 1s line appear, and for which polarizations?

(c) Find the ratio of the 1s to the 2p strength for this model: $m_e=m_h=0.8$, dielectric constant $\varepsilon=8$, refractive index 3, gap $E_g=0.08$ hartree, and one odd-parity multiplet $\Delta=0.02$ hartree above the conduction edge, which couples to both bands with momentum product $\Pi=0.01$. These are round parameters, not a fit to Cu$_2$O.

Hartree atomic units are used. With $\mu=m_em_h/(m_e+m_h)=0.4$, the exciton radius is $a=\varepsilon/\mu=20$ bohr (1.06 nm) and the exciton Rydberg is $\mu/(2\varepsilon^2)=0.003125$ hartree (85 meV). The oscillator strength is $f=2|P|^2/\omega$, where $P$ is the matrix element of $e^{i\mathbf q\cdot\mathbf r}\,\mathbf e\cdot\mathbf p$, summed over electrons, between the ground state and the exciton. The real unit vector $\mathbf e$ is the polarization, with $\mathbf e\perp\mathbf q$.

## Estimate by scaling

An interband element that vanishes at the zone centre should start linearly, as $C\kappa+Dq$, where $\kappa$ is the relative electron–hole wave vector. In real space $\kappa$ acts as a gradient. The first term therefore measures the slope of the envelope at zero separation, which p states have, and the second measures its value there, which s states have.

For $r\lesssim a$ and large $n$ the binding energy is small beside the Coulomb energy, so the shape of the envelope hardly depends on $n$. Its normalization does. The probability of finding the pair close together is inversely proportional to the classical period, which grows as $n^3$. Hence

$$|\phi_{ns}(0)|^2\sim\frac{1}{a^3n^3},\qquad |\nabla\phi_{np}(0)|^2\sim\frac{1}{a^5n^3}.$$

The p strengths should fall roughly as $n^{-3}$, and

$$\frac{f_{1s}}{f_{2p}}\sim 2^3(qa)^2\left(\frac DC\right)^2 .$$

The 1s photon energy is $0.08-0.003125=0.076875$ hartree, so $q=3(0.076875)/137.04=0.001683$ bohr$^{-1}$ and $qa=0.0337$. If $D/C$ is taken as one, the estimate is $8(0.0337)^2\approx 9\times10^{-3}$.

## Exact solution within the model

### The interband element

Write Bloch states as $e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}$. The periodic parts obey a Hamiltonian that contains $\mathbf k\cdot\mathbf p$, so to first order

$$u_{v\mathbf k}=u_v+\sum_m u_m\frac{(\mathbf k\cdot\mathbf p)_{mv}}{E_v-E_m},$$

and likewise for $c$. Since $\mathbf p$ is odd, $m$ runs over odd-parity bands. With spin–orbit coupling $\mathbf p$ is replaced by the velocity operator, which is also odd, and the form is unchanged.

A photon takes an electron from $v,\mathbf k$ to $c,\mathbf k+\mathbf q$. The element is $\langle u_{c,\mathbf k+\mathbf q}|\mathbf e\cdot(\mathbf p+\mathbf k)|u_{v\mathbf k}\rangle$. Its zeroth-order part $\mathbf e\cdot\mathbf p_{cv}$ vanishes by parity. The piece $\mathbf e\cdot\mathbf k\,\langle u_c|u_v\rangle$ is of third order, because the first-order admixtures are odd and the overlap therefore begins at second order. What remains at first order is

$$e_a\left[X_{ab}k_b+Y_{ab}(k_b+q_b)\right],$$

$$X_{ab}=\sum_m\frac{p^a_{cm}p^b_{mv}}{E_v-E_m},\qquad Y_{ab}=\sum_m\frac{p^b_{cm}p^a_{mv}}{E_c-E_m},$$

with repeated indices summed.

The electron has wave vector $\mathbf k+\mathbf q$ and the hole $-\mathbf k$. Their relative wave vector is

$$\boldsymbol\kappa=\frac{m_h(\mathbf k+\mathbf q)+m_e\mathbf k}{m_e+m_h}=\mathbf k+\beta\mathbf q,\qquad \beta=\frac{m_h}{m_e+m_h}.$$

Substituting $\mathbf k=\boldsymbol\kappa-\beta\mathbf q$ gives

$$M=e_a(A_{ab}\kappa_b+B_{ab}q_b),\qquad A=X+Y,\quad B=Y-\beta A .$$

A direct calculation for a two-dimensional test crystal with inversion symmetry gives $A_{xy}=-0.20424$ and $B_{xy}=-0.10057$, against $-0.20420$ and $-0.10055$ from these sums.

### What cubic symmetry leaves

The conduction doublet $\Gamma_6$ transforms as a spin one-half. The valence doublet $\Gamma_7$ is the same thing multiplied by $\Gamma_2$, the one-dimensional representation by which $xyz$ transforms under the proper cubic rotations. Parity is kept apart here: both doublets are even, and so are the pair states. Two spins one-half combine to a scalar and a vector, so the four pair states transform as

$$\Gamma_2\otimes(\Gamma_1+\Gamma_4)=\Gamma_2+\Gamma_5 .$$

The singlet $\Gamma_2$ is the paraexciton. The triplet $\Gamma_5$, which transforms as $yz,zx,xy$, is the orthoexciton.

The nine products $e_a\kappa_b$ split into the trace ($\Gamma_1$), the traceless diagonal part ($\Gamma_3$), the antisymmetric part ($\Gamma_4$) and the symmetric off-diagonal part ($\Gamma_5$). They contain no $\Gamma_2$ and one $\Gamma_5$. The paraexciton is therefore dark in both linear terms, and the three ortho components $j$ have

$$M_j=\sum_{ab}|\epsilon_{jab}|\,e_a(C\kappa_b+Dq_b),$$

for example $M_x=C(e_y\kappa_z+e_z\kappa_y)+D(e_yq_z+e_zq_y)$. A test with explicit rotation and spin matrices finds one coupling, reaching three of the four pair states.

### From bands to excitons

For crystal volume $V$, the exciton is the superposition $V^{-1/2}\sum_{\boldsymbol\kappa}\tilde\phi(\boldsymbol\kappa)|\boldsymbol\kappa\rangle$ with $\tilde\phi(\boldsymbol\kappa)=\int d^3r\,e^{-i\boldsymbol\kappa\cdot\mathbf r}\phi(\mathbf r)$. Turning the sum into an integral gives $P=\sqrt V\int\frac{d^3\kappa}{(2\pi)^3}\tilde\phi^*M$. The inverse Fourier transform and its gradient, taken at $\mathbf r=0$, are

$$\int\frac{d^3\kappa}{(2\pi)^3}\tilde\phi=\phi(0),\qquad \int\frac{d^3\kappa}{(2\pi)^3}\boldsymbol\kappa\,\tilde\phi=-i\nabla\phi(0).$$

Taking complex conjugates,

$$\frac{P_j}{\sqrt V}=\sum_{ab}|\epsilon_{jab}|e_a\left[iC\,\partial_b\phi^*(0)+Dq_b\,\phi^*(0)\right].$$

For s states the integral of $\boldsymbol\kappa\tilde\phi$ vanishes by angular symmetry, so they keep the $D$ term alone. For p states $\phi(0)=0$, and they keep the $C$ term. Envelopes with $l\ge2$ vanish as $r^l$, so both their value and their gradient at the origin are zero and they are dark at this order. This holds for isotropic parabolic bands. In real Cu$_2$O the cubic, non-parabolic valence band mixes envelopes of equal parity, such as p and f, and weak f lines appear in absorption.

The darkness of s excitons at $\mathbf q=0$ does not rest on the linear expansion. Inversion turns $\boldsymbol\kappa$ into $-\boldsymbol\kappa$ and $\mathbf p$ into $-\mathbf p$, and equal band parities add no further sign. Hence $M(-\boldsymbol\kappa)=-M(\boldsymbol\kappa)$, and its sum with an even envelope is zero. In the test crystal this sum is zero to rounding, while an odd conduction band gives 0.36.

### The s envelope at the origin

Measure lengths in $a$ and let $u=rR$, with $R$ the radial function. Then

$$u''=\left[\frac{l(l+1)}{r^2}-\frac2r+\frac1{n^2}\right]u .$$

For $l=0$, multiply by $u'$ and integrate from 0 to $\infty$. The left side gives $-\tfrac12u'(0)^2$. The right side, integrated by parts, gives $-\tfrac12\int(2/r^2)u^2dr$, since the boundary terms vanish. Hence $u'(0)^2=2\langle r^{-2}\rangle$.

The mean value follows from the radial Hamiltonian $h_l=-\tfrac12d^2/dr^2+l(l+1)/(2r^2)-1/r$, whose energies are $-1/[2(\nu+l+1)^2]$ with $\nu$ radial nodes. Differentiating with respect to $l$ at fixed $\nu$ gives $(l+\tfrac12)\langle r^{-2}\rangle=1/n^3$. For $l\to0$ this is $\langle r^{-2}\rangle=2/n^3$. Therefore $u'(0)^2=4/n^3$. The angular factor $1/4\pi$ and the restored unit of length give

$$|\phi_{ns}(0)|^2=\frac1{\pi a^3n^3}.$$

### The p envelope at the origin

The p function can be made from the s function with $L=\frac{d}{dr}+w$, where $w=1-1/r$. Its adjoint is $L^\dagger=-\frac{d}{dr}+w$. Using $w'=1/r^2$ and $w^2=1-2/r+1/r^2$,

$$L^\dagger L=-\frac{d^2}{dr^2}+w^2-w'=2h_0+1,\qquad LL^\dagger=-\frac{d^2}{dr^2}+w^2+w'=2h_1+1 .$$

It follows that $h_1L=Lh_0$, so $Lu_{n0}$ solves the p equation with the same energy. Its squared norm is $2(-1/2n^2)+1=1-1/n^2$. This vanishes for $n=1$, as it must, since there is no 1p state.

To find the behaviour at the origin, put $u_{n0}=s(r+c_2r^2+c_3r^3+\dots)$ with $s^2=4/n^3$ into the s equation. The constant terms give $2c_2=-2$. The terms linear in $r$ give $6c_3=-2c_2+1/n^2=2+1/n^2$. Then

$$\frac{Lu_{n0}}s=(1-2r+3c_3r^2)-(1-r+c_3r^2)+(r-r^2)+\dots=(2c_3-1)r^2+\dots,$$

and $2c_3-1=-\tfrac13(1-1/n^2)$. Dividing by the norm $\sqrt{1-1/n^2}$ and squaring,

$$\left(\frac{u_{n1}}{r^2}\right)^2_{r\to0}=\frac{4}{9n^3}\left(1-\frac1{n^2}\right)=\frac{4(n^2-1)}{9n^5}.$$

The function $\phi_{np_z}=\sqrt{3/4\pi}\,z\,(u_{n1}/r^2)$ has a gradient along $z$ at the origin. With lengths restored,

$$g_n\equiv|\partial_z\phi_{np_z}(0)|^2=\frac{n^2-1}{3\pi a^5n^5}.$$

Diagonalization of the radial problem confirms both origin values for $n$ up to 6.

### Strengths and polarization

For the p line, sum over the three envelopes and the three ortho components. Each envelope $p_b$ contributes its own gradient direction $b$. For given $j\neq b$ a single $a$ survives in $|\epsilon_{jab}|$, and each $a$ occurs for two pairs $(j,b)$. The sum is $2(e_x^2+e_y^2+e_z^2)=2$, so

$$\frac{f_{np}}V=\frac2{\omega_n}\,\frac{2C^2(n^2-1)}{3\pi a^5n^5},\qquad n\ge2 .$$

This answers (a). The squared momentum element follows $(n^2-1)/n^5$ and is independent of polarization. The oscillator strength carries an extra $1/\omega_n$, which varies slowly when the exciton Rydberg is small beside the gap.

For s lines the corresponding sum, with $\hat{\mathbf q}=\mathbf q/q$, is

$$G=\sum_{i<j}(e_i\hat q_j+e_j\hat q_i)^2=\sum_{i\ne j}(e_i^2\hat q_j^2+e_i\hat q_ie_j\hat q_j).$$

With $S=\sum_ie_i^2\hat q_i^2$, the first part is $1-S$ and the second is $(\mathbf e\cdot\hat{\mathbf q})^2-S=-S$. Thus $G=1-2S$ and

$$\frac{f_{ns}}V=\frac2{\omega_n}\,\frac{D^2q^2G}{\pi a^3n^3}.$$

The 1s amplitude is thus of first order in $q$ and its strength of second order. To see its multipole character, split the linear term of $e^{i\mathbf q\cdot\mathbf r}\mathbf e\cdot\mathbf p$:

$$(\mathbf q\cdot\mathbf r)(\mathbf e\cdot\mathbf p)=\tfrac12\sum_{ab}e_aq_b(r_bp_a+r_ap_b)+\tfrac12(\mathbf q\times\mathbf e)\cdot(\mathbf r\times\mathbf p).$$

The first part is electric quadrupole and the second magnetic dipole. The latter, like the spin coupling to $\mathbf q\times\mathbf e$, is of type $\Gamma_4$, which the pair states do not contain. The line is therefore pure electric quadrupole at this order. For $\mathbf q$ along [001] and $\mathbf e$ along [100], $G=1$. For $\mathbf q$ along [110] and $\mathbf e$ along $[1\bar10]$, $S=\tfrac12$ and the line vanishes. This answers (b).

### Numbers for the model

Of the odd multiplets only $\Gamma_8^-$ couples to both bands; $\Gamma_6^-$ couples to the conduction band alone and $\Gamma_7^-$ to the valence band alone, so these two affect the masses but not $X$ and $Y$. The masses are therefore independent inputs here: a multiplet above the conduction edge can only lower $1/m_e$ below 1, so $m_e=0.8$ requires such further bands. With a single intermediate $\Gamma_8^-$ multiplet, symmetry reduces $X$ and $Y$ to numbers:

$$X=-\frac{\Pi}{E_g+\Delta}=-\frac{0.01}{0.10}=-0.1,\qquad Y=-\frac{\Pi}{\Delta}=-\frac{0.01}{0.02}=-0.5 .$$

So $C=X+Y=-0.6$ and $D=Y-\tfrac12C=-0.2$. With $\omega_2=0.079219$ hartree,

$$\frac{f_{2p}}V=\frac{2}{0.079219}\,\frac{2(0.36)(3/32)}{3\pi(20)^5}=5.65\times10^{-8}\ \text{bohr}^{-3},$$

and for $G=1$

$$\frac{f_{1s}}V=\frac{2}{0.076875}\,\frac{0.04\,(0.001683)^2}{\pi(20)^3}=1.17\times10^{-10}\ \text{bohr}^{-3}.$$

In general the ratio is

$$\frac{f_{1s}}{f_{2p}}=16\,G\,(qa)^2\left(\frac DC\right)^2\frac{\omega_2}{\omega_1},$$

here $2.1\times10^{-3}$: the quadrupole line is about 480 times weaker than 2p. This answers (c).

## Comparison

The scaling law $n^{-3}$ and the exact squared momentum elements, both relative to 2p, are:

| $n$ | $(2/n)^3$ | exact |
|---|---|---|
| 3 | 0.296 | 0.351 |
| 4 | 0.125 | 0.156 |
| 6 | 0.037 | 0.048 |

The exact law is $n^{-3}(1-1/n^2)$. The scaling argument misses the second factor because it neglects the binding energy near the origin. That factor is $3/4$ for 2p and tends to 1, so an estimate anchored at 2p ends up too low by a factor $4/3$ at large $n$. The bound series sums to $\sum_n(n^2-1)/n^5=\zeta(3)-\zeta(5)=0.165$, with $\zeta$ the Riemann zeta function, and 2p alone holds $(3/32)/0.165=57\%$ of it.

For the 1s line the estimate was $9\times10^{-3}$, about four times too large. The exact prefactor is 16 instead of 8, which raises it by 2, and the photon energies add 3%. The value $(D/C)^2=1/9$ lowers it by 9. This last factor comes from the bands and is beyond the reach of envelope scaling. For equal masses $D=(Y-X)/2$, so the two virtual paths partly cancel. If the odd multiplet lay far above both bands compared with the gap, $X$ and $Y$ would become equal and, for equal masses, $D/C$ would tend to zero.

The 1s strength relative to the p series also depends on which lines are compared. At equal $n$ the photon energies coincide and

$$\frac{f_{ns}}{f_{np}}=\frac32\,G\,(qa)^2\left(\frac DC\right)^2\frac{n^2}{n^2-1},\qquad n\ge2,$$

which tends to about $2\times10^{-4}$ here. The ratio $f_{1s}/f_{2p}$ is about ten times larger. Apart from photon-energy factors the gain is $16/\tfrac32=8\times\tfrac43$: the 8 is $|\phi_{1s}(0)|^2/|\phi_{2s}(0)|^2$, from the compactness of the 1s envelope, and the $4/3$ is $n^2/(n^2-1)$ at $n=2$.

The linear band coupling limits the result, because it requires a small admixture of the odd multiplet. The squared amplitude of this admixture in the conduction band is roughly $\Pi(\kappa/\Delta)^2$, if the multiplet couples about equally to both bands so that $|p_{cm}|^2\approx\Pi$. At the typical wave vectors, $1/(2a)$ for 2p and $1/a$ for 1s, this gives 0.016 and 0.06. The value and slope of an envelope at the origin, however, are integrals over all $\kappa$, and they converge slowly. Wave vectors above $2/a$, where the estimate has grown to 0.25, supply about 55% of $\phi_{1s}(0)$ and 40% of the 2p slope. The strengths in (c) are therefore leading-order values, not accurate predictions: higher orders in the wave vectors can change them substantially. The p-series law is safer: at large $\kappa$ all p envelopes have nearly the same shape, so most of the correction cancels between lines. The 1s strength has no such protection relative to 2p, and neglected short-range forces act most strongly on the compact 1s state. Its darkness at $\mathbf q=0$ rests on parity and survives such corrections, but not an odd-parity phonon or a static electric field, either of which can lend the line dipole strength. The numerical output lists the remaining values.

## Numbers as computed

```
test crystal: A_xy = -0.20420, B_xy = -0.10055
test crystal: direct A_xy = -0.20424
test crystal: direct B_xy = -0.10057
test crystal: |s sum| at q=0 = 5.2e-17 a.u.
same, odd conduction band = 0.3613 a.u.
number of cubic couplings = 1
coupled pair states = 3 of 4
electron mass = 0.8, hole mass = 0.8, mu = 0.400
eps = 8.0, refractive index = 3.0
gap = 0.08 hartree = 2.1769 eV
exciton radius a = 20.000 bohr = 1.0584 nm
exciton Rydberg = 0.003125 hartree = 85.04 meV
odd band offset = 0.02 hartree, product = 0.01 a.u.
X = -0.1000, Y = -0.5000, beta = 0.50
C = -0.6000, D = -0.2000, D/C = 0.3333
2p mixing estimate P^2/(2a*offset)^2 = 0.0156
1s photon energy = 0.076875 hartree = 2.0919 eV
2p: energy 0.079219 hartree, weight 0.093750, |P|^2 rel. 2p 1.0000, f rel. 2p 1.0000
3p: energy 0.079653 hartree, weight 0.032922, |P|^2 rel. 2p 0.3512, f rel. 2p 0.3493
4p: energy 0.079805 hartree, weight 0.014648, |P|^2 rel. 2p 0.1562, f rel. 2p 0.1551
5p: energy 0.079875 hartree, weight 0.007680, |P|^2 rel. 2p 0.0819, f rel. 2p 0.0812
6p: energy 0.079913 hartree, weight 0.004501, |P|^2 rel. 2p 0.0480, f rel. 2p 0.0476
2p weight from Fourier sum = 0.093749
3p weight from Fourier sum = 0.032921
sum of p weights = 0.165129
2p share of bound p |P|^2 = 0.5677
photon wave vector q = 0.001683 1/bohr, q*a = 0.03366
G for q [001], e [100] = 1.0000
G for q [110], e [1-10] = 0.0000
f_2p/V = 5.6505e-08 1/bohr^3 = 3.8131e-04 1/nm^3
f_1s/V = 1.1728e-10 1/bohr^3 = 7.9142e-07 1/nm^3
f_1s/f_2p = 2.0755e-03, inverse = 481.8
```
